# The steepest latent image in a non-bleaching photoresist: a numerical check

```python
"""
Result under test: first-order photolysis without bleaching gives
    |dm/dx| = |L| * (-m ln m),
largest at m = 1/e when the image log-slope L = d ln E/dx is fixed.
m: unreacted fraction of photoactive compound; E: local dose;
C: exposure rate constant; u = C*E: dimensionless local dose.
Also tested: the steepest point in space for a cosine image, bleaching
(Dill A, B), acid diffusion, amplified deprotection, molecular noise.
Lengths are in nm, except film depth in the bleaching model (um).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.optimize import minimize_scalar, brentq
from scipy.special import lambertw, iv

# Illustrative inputs for a 248 nm chemically amplified resist
wavelength = 248.0        # nm
C = 0.05                  # cm2/mJ
pitch = 360.0             # nm
contrast = 0.8
mean_image = 0.4          # mean intensity relative to open field
film = 0.4                # um
A_weak, B_film = 0.05, 0.4    # 1/um
reflectivity = 0.01       # intensity reflectivity of the substrate
blur = 25.0               # nm, rms acid displacement
K_amp = 2.0               # amplification rate constant times bake time
density = 0.05            # acid generators per nm3
cube = 25.0               # nm, side of averaging cube

k = 2 * np.pi / pitch
edge = pitch / 4


def image(x):
    """Intensity relative to its value at the edge."""
    return 1 + contrast * np.cos(k * x)


def remaining(x, u):
    """Unreacted fraction; u is C*E at the edge."""
    return np.exp(-u * image(x))


def slope(f, x, h=0.01):
    return (f(x + h) - f(x - h)) / (2 * h)


def maximize(f, low, high):
    r = minimize_scalar(lambda v: -f(v), bounds=(low, high),
                        method="bounded", options={"xatol": 1e-9})
    return r.x, -r.fun


L = abs(slope(lambda x: np.log(image(x)), edge))
assert abs(L / (k * contrast) - 1) < 1e-6

# Integrate the rate equation at the edge and on both sides; vary the dose
h = 1.0
rates = image(np.array([edge - h, edge, edge + h]))
kinetics = solve_ivp(lambda t, m: -rates * m, (0, 6), np.ones(3),
                     method="DOP853", rtol=1e-12, atol=1e-14,
                     dense_output=True, max_step=0.1)


def simulated_gradient(u):
    m = kinetics.sol(u)
    return (m[2] - m[0]) / (2 * h)


for u in (0.2, 0.7, 1.0, 2.0, 4.0):
    m = kinetics.sol(u)[1]
    assert abs(simulated_gradient(u) / (-L * m * np.log(m)) - 1) < 2e-3
u_best, g_best = maximize(simulated_gradient, 0.05, 5.9)
m_best = kinetics.sol(u_best)[1]
assert abs(m_best - np.exp(-1)) < 2e-3
assert abs(g_best / (L / np.e) - 1) < 1e-3
u_low = -lambertw(-0.9 / np.e, 0).real
u_high = -lambertw(-0.9 / np.e, -1).real
for u in (u_low, u_high):
    assert abs(simulated_gradient(u) / g_best - 0.9) < 2e-3

# Exponential image: position scan at constant log-slope
def exponential_m(x):
    return np.exp(-np.exp(-L * x))


x_exp, _ = maximize(lambda x: slope(exponential_m, x, 0.1), -150, 200)
m_exp = exponential_m(x_exp)
assert abs(m_exp - np.exp(-1)) < 1e-3

# Cosine image with u = 1 at the edge: steepest point in space
x_steep, g_steep = maximize(
    lambda x: slope(lambda y: remaining(y, 1.0), x, 0.1), 1, pitch / 2 - 1)
cos_steep = (1 - np.sqrt(1 + 4 * contrast**2)) / (2 * contrast)
assert abs(x_steep - np.arccos(cos_steep) / k) < 0.05


def log_slope(x):
    return slope(lambda y: np.log(image(y)), x, 0.05)


criterion = 1 + slope(log_slope, x_steep, 0.05) / log_slope(x_steep)**2
assert abs(criterion - image(x_steep)) < 2e-3
m_steep = remaining(x_steep, 1.0)

# Shift of a constant-m contour from dose error and threshold error
def contour(u, level):
    return brentq(lambda x: remaining(x, u) - level, 1, pitch / 2 - 1)


shifts = {}
for u in (0.5, 1.0, 2.0):
    level = np.exp(-u)
    by_dose = contour(1.01 * u, level) - edge
    by_level = contour(u, level + 0.01) - edge
    assert abs(by_dose / (np.log(1.01) / L) - 1) < 0.01
    assert abs(by_level / (0.01 / (L * u * level)) - 1) < 0.05
    shifts[u] = (by_dose, by_level)
assert shifts[1.0][1] < min(shifts[0.5][1], shifts[2.0][1])

# Bleaching film: dose at depth from an equation in depth alone
# (diffraction inside the film is neglected, so the pitch must be large)
def loss(w, A, B):
    return A * (1 - np.exp(-w)) + B * w


def dose_at_depth(u, A, B, depth):
    r = solve_ivp(lambda z, w: -loss(w, A, B), (0, depth), [u],
                  rtol=1e-10, atol=1e-12)
    return r.y[0, -1]


def depth_gradient(u, A, B, depth):
    """Bottom gradient divided by the image log-slope."""
    w = dose_at_depth(u, A, B, depth)
    return np.exp(-w) * u * loss(w, A, B) / loss(u, A, B)


def march(u, A, B, depth, steps=300):
    """Expose the film in time, with absorption updated at each step."""
    z = np.linspace(0, depth, 201)
    w = np.zeros_like(z)
    dt = u / steps

    def light(w):
        absorption = A * np.exp(-w) + B
        return np.exp(-cumulative_trapezoid(absorption, z, initial=0))

    for _ in range(steps):
        w = w + dt * light(w + 0.5 * dt * light(w))
    return w[-1]


bleach_cases = {"248 nm film": (A_weak, B_film, film),
                "i-line film": (0.8, 0.05, 1.0)}
bleach_results = {}
for name, case in bleach_cases.items():
    for u in (0.7, 1.5):
        assert abs(march(u, *case) / dose_at_depth(u, *case) - 1) < 1e-4
        d = 0.01
        direct = (np.exp(-march(u * np.exp(-d), *case))
                  - np.exp(-march(u * np.exp(d), *case))) / (2 * d)
        assert abs(direct / depth_gradient(u, *case) - 1) < 1e-3
    u_opt, g_opt = maximize(lambda u: depth_gradient(u, *case), 0.1, 6)
    m_opt = np.exp(-dose_at_depth(u_opt, *case))
    bleach_results[name] = (u_opt, m_opt, g_opt * np.e)
# Constant absorption alone must keep the optimum at 1/e at the bottom
u_fix, _ = maximize(lambda u: depth_gradient(u, 0.0, B_film, film), 0.1, 6)
assert abs(np.exp(-dose_at_depth(u_fix, 0.0, B_film, film))
           - np.exp(-1)) < 1e-3

# Acid diffusion: Gaussian average, checked by a Fourier series
# whose coefficients are modified Bessel functions
s = np.linspace(-8 * blur, 8 * blur, 1601)
kernel = np.exp(-s**2 / (2 * blur**2))
kernel /= kernel.sum()


def blurred_gradient(u):
    return slope(lambda x: np.sum(kernel * remaining(x - s, u)), edge, 0.1)


def series_gradient(u):
    n = np.arange(1, 30)
    terms = ((-1.0)**n * iv(n, u * contrast) * n * np.sin(n * np.pi / 2)
             * np.exp(-(n * k * blur)**2 / 2))
    return -2 * k * np.exp(-u) * terms.sum()


for u in (0.5, 1.0, 2.0):
    assert abs(blurred_gradient(u) / series_gradient(u) - 1) < 1e-4
u_blur, g_blur = maximize(blurred_gradient, 0.1, 5)

# Amplified deprotection without diffusion
def protected(x, u):
    return np.exp(-K_amp * (1 - remaining(x, u)))


u_amp, _ = maximize(
    lambda u: abs(slope(lambda x: protected(x, u), edge, 0.1)), 0.02, 5)
u_amp_root = brentq(lambda u: 1 / u - 1 - K_amp * np.exp(-u), 0.01, 1)
assert abs(u_amp - u_amp_root) < 1e-3

# Noise from a finite, fixed number of molecules
number = int(round(density * cube**3))
rng = np.random.default_rng(7)
lifetimes = rng.exponential(size=(3000, number))
sampled_noise = np.mean(lifetimes > 1.0, axis=1).std()
noise = np.sqrt(np.exp(-1) * (1 - np.exp(-1)) / number)
assert abs(sampled_noise / noise - 1) < 0.06
u_snr, _ = maximize(
    lambda u: u * np.exp(-u) / np.sqrt(np.exp(-u) * (1 - np.exp(-u))),
    0.05, 6)
u_snr_root = brentq(lambda u: u - 2 * (1 - np.exp(-u)), 0.5, 3)
assert abs(u_snr - u_snr_root) < 1e-4

# Numerical example
photon = const.h * const.c / (wavelength * 1e-9)
E_best = 1 / C
photons = E_best * 1e-3 / 1e14 / photon
cross_section = C * 1e3 * photon * 1e14
half = B_film * film / 2
swing = [(1 + sign * np.sqrt(reflectivity))**2 for sign in (-1, 1)]


def relative(u):
    return u * np.exp(1 - u)


print(f"inputs: wavelength {wavelength:.0f} nm, C {C:.3f} cm2/mJ")
print(f"inputs: pitch {pitch:.0f} nm, contrast {contrast:.2f}, "
      f"edge at {edge:.0f} nm")
print(f"input: mean image / open field {mean_image:.2f}")
print(f"inputs: film {film*1000:.0f} nm, A {A_weak:.2f} /um, "
      f"B {B_film:.2f} /um")
print(f"photon energy {photon/const.e:.3f} eV")
print(f"yield times cross-section {cross_section:.5f} nm2")
print(f"image log-slope at edge {L:.5f} /nm")
print(f"log-slope times half-pitch {L*pitch/2:.3f}")
print(f"best C*E from rate equation {u_best:.4f}")
print(f"m at best dose, rate equation {m_best:.4f}; 1/e {np.exp(-1):.4f}")
print(f"best local dose {E_best:.1f} mJ/cm2")
print(f"open-field dose inside resist {E_best/mean_image:.1f} mJ/cm2")
print(f"photons per area at best local dose {photons:.0f} /nm2")
print(f"peak gradient, formula {L/np.e:.6f} /nm")
print(f"peak gradient, rate equation {g_best:.6f} /nm")
print(f"90% window in C*E {u_low:.3f} to {u_high:.3f}")
print(f"90% window in dose {u_low/C:.1f} to {u_high/C:.1f} mJ/cm2")
print(f"90% window in m {np.exp(-u_high):.3f} to {np.exp(-u_low):.3f}")
print(f"exponential image: m at steepest point {m_exp:.4f}")
print(f"cosine image: steepest point {x_steep:.1f} nm")
print(f"cosine image: m there {m_steep:.4f}, C*E {image(x_steep):.4f}")
print(f"cosine image: gradient there {g_steep:.6f} /nm")
for u, (by_dose, by_level) in shifts.items():
    print(f"C*E {u:.1f}: edge shift {by_dose:.3f} nm for +1% dose, "
          f"{by_level:.3f} nm for +0.01 in m")
print(f"absorption, C*E=1 at mid-depth: top {np.exp(half):.3f}, "
      f"bottom {np.exp(-half):.3f}")
print(f"  gradient / peak: top {relative(np.exp(half)):.4f}, "
      f"bottom {relative(np.exp(-half)):.4f}")
print(f"standing wave near substrate, reflectivity {reflectivity:.2f}: "
      f"C*E {swing[0]:.2f} to {swing[1]:.2f}")
print(f"  gradient / peak: {relative(swing[0]):.4f} at low, "
      f"{relative(swing[1]):.4f} at high")
for name, (u_opt, m_opt, ratio) in bleach_results.items():
    A, B, depth = bleach_cases[name]
    print(f"{name}: A {A:.2f} /um, B {B:.2f} /um, {depth*1000:.0f} nm")
    print(f"  bottom optimum: surface C*E {u_opt:.3f}, m {m_opt:.4f}, "
          f"gradient*e/L {ratio:.4f}")
print(f"acid diffusion {blur:.0f} nm: gradient at C*E=1 "
      f"{blurred_gradient(1.0):.6f} /nm")
print(f"  best C*E {u_blur:.3f}, m before bake {np.exp(-u_blur):.4f}, "
      f"gradient {g_blur:.6f} /nm")
print(f"amplification K {K_amp:.1f}: steepest deprotection at C*E {u_amp:.4f}, "
      f"m {np.exp(-u_amp):.4f}")
print(f"  local dose {u_amp/C:.2f} mJ/cm2, "
      f"PAC gradient / peak {relative(u_amp):.4f}")
print(f"molecules: {density:.2f} /nm3, cube {cube:.0f} nm, N {number}")
print(f"  noise in m at 1/e {noise:.4f}, sampled {sampled_noise:.4f}")
print(f"  edge noise for one such cube, fixed N, no diffusion: {noise/(L/np.e):.2f} nm")
print(f"  best gradient/noise at fixed N: C*E {u_snr:.4f}, m {np.exp(-u_snr):.4f}")
print("tests ok")
```

Output:

```
inputs: wavelength 248 nm, C 0.050 cm2/mJ
inputs: pitch 360 nm, contrast 0.80, edge at 90 nm
input: mean image / open field 0.40
inputs: film 400 nm, A 0.05 /um, B 0.40 /um
photon energy 4.999 eV
yield times cross-section 0.00400 nm2
image log-slope at edge 0.01396 /nm
log-slope times half-pitch 2.513
best C*E from rate equation 1.0001
m at best dose, rate equation 0.3679; 1/e 0.3679
best local dose 20.0 mJ/cm2
open-field dose inside resist 50.0 mJ/cm2
photons per area at best local dose 250 /nm2
peak gradient, formula 0.005137 /nm
peak gradient, rate equation 0.005136 /nm
90% window in C*E 0.608 to 1.532
90% window in dose 12.2 to 30.6 mJ/cm2
90% window in m 0.216 to 0.544
exponential image: m at steepest point 0.3679
cosine image: steepest point 123.7 nm
cosine image: m there 0.5732, C*E 0.5566
cosine image: gradient there 0.006661 /nm
C*E 0.5: edge shift 0.709 nm for +1% dose, 2.343 nm for +0.01 in m
C*E 1.0: edge shift 0.709 nm for +1% dose, 1.921 nm for +0.01 in m
C*E 2.0: edge shift 0.709 nm for +1% dose, 2.554 nm for +0.01 in m
absorption, C*E=1 at mid-depth: top 1.083, bottom 0.923
  gradient / peak: top 0.9967, bottom 0.9969
standing wave near substrate, reflectivity 0.01: C*E 0.81 to 1.21
  gradient / peak: 0.9795 at low, 0.9808 at high
248 nm film: A 0.05 /um, B 0.40 /um, 400 nm
  bottom optimum: surface C*E 1.190, m 0.3672, gradient*e/L 1.0055
i-line film: A 0.80 /um, B 0.05 /um, 1000 nm
  bottom optimum: surface C*E 1.702, m 0.3523, gradient*e/L 1.2574
acid diffusion 25 nm: gradient at C*E=1 0.004873 /nm
  best C*E 1.103, m before bake 0.3319, gradient 0.004893 /nm
amplification K 2.0: steepest deprotection at C*E 0.4361, m 0.6466
  local dose 8.72 mJ/cm2, PAC gradient / peak 0.7664
molecules: 0.05 /nm3, cube 25 nm, N 781
  noise in m at 1/e 0.0173, sampled 0.0173
  edge noise for one such cube, fixed N, no diffusion: 3.36 nm
  best gradient/noise at fixed N: C*E 1.5936, m 0.2032
tests ok
```
